# Concentration-Dependent Diffusivity from an Exponential Constant-Source Profile: verification in Python

```python
# Result under test: if C(x,t) = Cs*exp(-x/(a*sqrt(t))) for all t > 0 and no flux
# remains at infinite depth, the diffusion equation C_t = (D C_x)_x requires
#     D(C) = (a^2/2) * (1 + ln(Cs/C)).
# C: dopant concentration, Cs: held surface value, x: depth, t: time,
# a: profile constant (length/sqrt(time)), L = a*sqrt(t): decay length.
# The forward solver uses c = C/Cs, depth in units of the final L, and time in
# units of the anneal time, so that a = 1 there.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import erfc, erfcinv

NM = 1e-7                      # cm per nm
Cs, CB = 1e18, 1e15            # surface and background concentration, cm^-3
t_end = 1800.0                 # anneal time, s
L = 80 * NM                    # decay length at t_end, cm
a = L / np.sqrt(t_end)         # cm/sqrt(s)
n_i = 7e18                     # rough intrinsic density near 1000 C, cm^-3
T = constants.convert_temperature(1000.0, 'Celsius', 'Kelvin')
E_act, dT = 3.7, 5.0           # rough activation energy (eV), furnace error (K)


def profile(x, t):
    return Cs * np.exp(-x / (a * np.sqrt(t)))


def D_formula(C):
    return 0.5 * a**2 * (1 + np.log(Cs / C))


# --- Symbolic check, including the freedom left by the integration constant
X, t_s, a_s, S, K = sp.symbols('x t a S K', positive=True)
u = X / (a_s * sp.sqrt(t_s))
C_s = S * sp.exp(-u)
D_s = a_s**2 / 2 * (1 + u)     # u equals ln(Cs/C) on the profile


def residual(D):
    return sp.simplify(sp.diff(C_s, t_s) - sp.diff(D * sp.diff(C_s, X), X))


assert residual(D_s) == 0
assert residual(D_s + K * S / C_s) == 0
deep_flux = sp.simplify(-(K * S / C_s) * sp.diff(C_s, X))
assert sp.simplify(deep_flux - K * S / (a_s * sp.sqrt(t_s))) == 0
naive = sp.simplify(sp.diff(C_s, t_s) / sp.diff(C_s, X, 2))
assert sp.simplify(naive - a_s**2 / 2 * u) == 0
assert residual(naive) != 0    # the naive quotient fails the true equation

# --- Inversion from the definition: flux by mass balance, then flux/gradient
h_t = 1e-3 * t_end


def flux_balance(x):
    def rate(y):
        z = x + y * L
        return (profile(z, t_end + h_t) - profile(z, t_end - h_t)) / (2 * h_t)
    return L * quad(rate, 0, 40, epsabs=0, epsrel=1e-9, limit=200)[0]


levels = [1e18, 1e17, 1e16, 1e15]
depths, D_inverted = [], []
for C in levels:
    x = L * np.log(Cs / C)
    h_x = 1e-3 * L
    grad = (profile(x + h_x, t_end) - profile(x - h_x, t_end)) / (2 * h_x)
    depths.append(x)
    D_inverted.append(-flux_balance(x) / grad)
D_inverted = np.array(D_inverted)
assert np.allclose(D_inverted, D_formula(np.array(levels)), rtol=1e-4)
assert np.all(np.diff(D_inverted) > 0)
x_mid = 2 * L
J_mid = Cs * a / (2 * np.sqrt(t_end)) * (1 + x_mid / L) * np.exp(-x_mid / L)
assert abs(flux_balance(x_mid) / J_mid - 1) < 1e-4

# --- Dose, surface flux, and constant-D profile of equal dose
dose = L * quad(lambda y: profile(y * L, t_end), 0, 40)[0]
assert abs(dose / (Cs * a * np.sqrt(t_end)) - 1) < 1e-7
J_surface = flux_balance(0.0)
assert abs(J_surface / (Cs * a / (2 * np.sqrt(t_end))) - 1) < 1e-4
D_const = np.pi * a**2 / 4
w = 2 * np.sqrt(D_const * t_end)
dose_const = w * quad(lambda y: Cs * erfc(y), 0, 10)[0]
assert abs(dose_const / dose - 1) < 1e-6
xj = L * np.log(Cs / CB)
xj_const = w * erfcinv(CB / Cs)


# --- Forward solution of the nonlinear equation from an empty solid
def D_log(c):
    # the tiny offset only keeps the logarithm finite in the empty solid
    return 0.5 * (1 - np.log(np.maximum(c, 0) + 1e-12))


def forward(D_law, c_surface=1.0, factor=lambda t: 1.0, n=800, width=20.0):
    dx = width / n

    def rhs(t, c):
        full = np.concatenate(([c_surface], c))
        D = D_law(full)
        J = -0.5 * (D[1:] + D[:-1]) * np.diff(full) / dx
        return factor(t) * (J - np.append(J[1:], 0.0)) / dx

    sol = solve_ivp(rhs, (0, 1), np.zeros(n), method='LSODA', t_eval=[1.0],
                    rtol=1e-7, atol=1e-12, lband=1, uband=1)
    assert sol.success
    return np.arange(n + 1) * dx, np.append(c_surface, sol.y[:, -1])


def depth_at(run, level):
    x, c = run
    keep = c > 1e-6
    return np.interp(-np.log(level), -np.log(c[keep]), x[keep])


def log_error(run):
    x, c = run
    keep = x < 9
    return np.max(np.abs(np.log(c[keep]) + x[keep]))


base = forward(D_log)
coarse = forward(D_log, n=400)
# mesh error of the abrupt start acts like a time offset of order dx^2
assert log_error(base) < 0.02
assert log_error(base) < log_error(coarse)
r = CB / Cs
xj_base = depth_at(base, r)
assert abs(xj_base / np.log(1 / r) - 1) < 0.005
mesh_shift = xj_base - depth_at(coarse, r)


# --- Same material law, surface held at Cs/10: no longer exponential
def decay_lengths(run, cs):
    near = depth_at(run, 0.8 * cs) / np.log(1 / 0.8)
    deep = (depth_at(run, 0.005 * cs) - depth_at(run, 0.02 * cs)) / np.log(4)
    return near, deep


near1, deep1 = decay_lengths(base, 1.0)
near2, deep2 = decay_lengths(forward(D_log, c_surface=0.1), 0.1)
assert abs(near1 - 1) < 0.01 and abs(deep1 - 1) < 0.01
assert deep2 < 0.9 * near2


# --- Neglected effects, as relative shifts of the junction depth
def electron_density(C):
    return 0.5 * (C + np.sqrt(C**2 + 4 * n_i**2))


def field_factor(C):
    return 1 + C / np.sqrt(C**2 + 4 * n_i**2)


hC = 1e-4 * Cs
slope = (np.log(electron_density(Cs + hC))
         - np.log(electron_density(Cs - hC))) / (2 * hC)
assert abs(1 + Cs * slope - field_factor(Cs)) < 1e-6


def D_charged(c):
    C = Cs * np.maximum(c, 0)
    return D_log(c) * field_factor(C) * electron_density(C) / n_i


def D_capped(c):
    return D_log(np.maximum(c, 1e16 / Cs))


def percent(run):
    return 100 * (depth_at(run, r) / xj_base - 1)


shift_charge = percent(forward(D_charged))
shift_cap = percent(forward(D_capped))
shift_decay = percent(forward(D_log, factor=lambda t: 1 - 0.5 * t))
mean_factor = quad(lambda t: 1 - 0.5 * t, 0, 1)[0]
assert abs(shift_decay - 100 * (np.sqrt(mean_factor) - 1)) < 0.5
kB = constants.k / constants.e
shift_T = 100 * (np.exp(0.5 * E_act / kB * (1 / T - 1 / (T + dT))) - 1)
assert shift_charge > 0 and shift_cap < 0

# --- Printed numbers
print(f"surface concentration Cs = {Cs:.1e} cm^-3")
print(f"background concentration = {CB:.1e} cm^-3")
print(f"anneal time = {t_end:.0f} s, temperature = {T:.2f} K")
print(f"decay length L = {L/NM:.1f} nm")
print(f"profile constant a = {a:.4e} cm/sqrt(s)")
print(f"surface diffusivity a^2/2 = {a**2/2:.4e} cm^2/s")
print(f"rise of D per decade = {a**2/2*np.log(10):.4e} cm^2/s")
for C, x, D in zip(levels, depths, D_inverted):
    print(f"C = {C:.0e} cm^-3: depth {x/NM:.1f} nm, "
          f"inverted D {D:.4e} cm^2/s, D/D_surface {D/(a**2/2):.3f}")
print(f"junction depth = {xj/NM:.1f} nm")
print(f"dose = {dose:.3e} cm^-2")
print(f"surface flux at end = {J_surface:.3e} cm^-2 s^-1")
print(f"equal-dose constant D = {D_const:.4e} cm^2/s")
print(f"equal-dose constant-D junction = {xj_const/NM:.1f} nm")
print(f"forward-solved junction = {xj_base*L/NM:.2f} nm")
print(f"junction shift on halving mesh = {mesh_shift*L/NM:.3f} nm")
print(f"largest error of ln C to depth 9 L = {log_error(base):.1e}")
print(f"surface Cs: decay length near surface = {near1*L/NM:.1f} nm")
print(f"surface Cs: decay length deep = {deep1*L/NM:.1f} nm")
print(f"surface Cs/10: decay length near surface = {near2*L/NM:.1f} nm")
print(f"surface Cs/10: decay length deep = {deep2*L/NM:.1f} nm")
print(f"rough intrinsic density = {n_i:.1e} cm^-3")
print(f"field factor at surface = {field_factor(Cs):.3f}")
print(f"n/n_i at surface = {electron_density(Cs)/n_i:.3f}")
print(f"junction shift, field and charged defects = {shift_charge:+.2f} %")
print(f"junction shift, D capped below 1e16 cm^-3 = {shift_cap:+.2f} %")
print(f"junction shift, D factor falling to 1/2 = {shift_decay:+.2f} %")
print(f"rough activation energy = {E_act:.1f} eV, furnace error = {dT:.0f} K")
print(f"junction shift, furnace error = {shift_T:+.2f} %")
print("tests ok")
```

Printed output:

```
surface concentration Cs = 1.0e+18 cm^-3
background concentration = 1.0e+15 cm^-3
anneal time = 1800 s, temperature = 1273.15 K
decay length L = 80.0 nm
profile constant a = 1.8856e-07 cm/sqrt(s)
surface diffusivity a^2/2 = 1.7778e-14 cm^2/s
rise of D per decade = 4.0935e-14 cm^2/s
C = 1e+18 cm^-3: depth 0.0 nm, inverted D 1.7778e-14 cm^2/s, D/D_surface 1.000
C = 1e+17 cm^-3: depth 184.2 nm, inverted D 5.8713e-14 cm^2/s, D/D_surface 3.303
C = 1e+16 cm^-3: depth 368.4 nm, inverted D 9.9647e-14 cm^2/s, D/D_surface 5.605
C = 1e+15 cm^-3: depth 552.6 nm, inverted D 1.4058e-13 cm^2/s, D/D_surface 7.908
junction depth = 552.6 nm
dose = 8.000e+12 cm^-2
surface flux at end = 2.222e+09 cm^-2 s^-1
equal-dose constant D = 2.7925e-14 cm^2/s
equal-dose constant-D junction = 329.9 nm
forward-solved junction = 552.71 nm
junction shift on halving mesh = -0.242 nm
largest error of ln C to depth 9 L = 1.6e-03
surface Cs: decay length near surface = 80.0 nm
surface Cs: decay length deep = 80.0 nm
surface Cs/10: decay length near surface = 156.8 nm
surface Cs/10: decay length deep = 88.6 nm
rough intrinsic density = 7.0e+18 cm^-3
field factor at surface = 1.071
n/n_i at surface = 1.074
junction shift, field and charged defects = +0.54 %
junction shift, D capped below 1e16 cm^-3 = -4.01 %
junction shift, D factor falling to 1/2 = -13.39 %
rough activation energy = 3.7 eV, furnace error = 5 K
junction shift, furnace error = +6.82 %
tests ok
```
